# Time-Dependent Ultrasoft Equation: Action, Conserved Overlaps and S-Unitary Propagation

A light pulse much shorter than the vibrational periods of a molecule drives its valence electrons while the ions have no time to move. In an ultrasoft pseudopotential calculation the orbitals \(\psi_n\) that are followed in time are smooth, and they do not carry the whole electronic charge: the rest sits in augmentation charges near the ions. As the pulse moves electrons towards or away from an ion, charge passes between the two parts, so \(\langle\psi_n|\psi_n\rangle\) cannot be expected to stay constant. Which equation of motion do the smooth orbitals obey, and what does it conserve?

## Setting and assumptions

Atomic units are used in the algebra, and scalar products are linear in the right-hand factor. The orbitals are expanded in a finite orthonormal basis, so that all operators are matrices. The density is

\[
n(\mathbf r)=\sum_n f_n\Big\{|\psi_n(\mathbf r)|^2+\sum_{ij}Q_{ij}(\mathbf r)\langle\psi_n|\beta_i\rangle\langle\beta_j|\psi_n\rangle\Big\},\tag{1}
\]

with projectors \(\beta_i\) and augmentation functions \(Q_{ij}=Q_{ji}^*\), which makes \(n\) real. Integrating (1) gives

\[
\int n\,d\mathbf r=\sum_n f_n\langle\psi_n|S|\psi_n\rangle,\qquad
S=1+\sum_{ij}q_{ij}|\beta_i\rangle\langle\beta_j|,\qquad q_{ij}=\int Q_{ij}\,d\mathbf r .\tag{2}
\]

The assumptions are these.

1. The ions are fixed, so \(\beta_i\), \(Q_{ij}\) and \(S\) do not depend on time. \(S\) is Hermitian and positive definite, with extreme eigenvalues \(s_{\min}>0\) and \(s_{\max}\).
2. The occupations \(f_n>0\) are fixed, and initially \(\langle\psi_m|S|\psi_n\rangle=\delta_{mn}\).
3. The energy is adiabatic, meaning that it depends on the orbitals at the same instant:
\[
E=\sum_n f_n\langle\psi_n|T+\sum_{ij}D^0_{ij}|\beta_i\rangle\langle\beta_j|\,|\psi_n\rangle+\int (v_{\rm ion}+v_{\rm ext}(t))\,n\,d\mathbf r+E_{\rm Hxc}[n].\tag{3}
\]
Here \(T\) is the kinetic energy, \(D^0\) is a Hermitian matrix, and \(E_{\rm Hxc}\) is the Hartree and exchange-correlation energy. A functional with memory of earlier densities is not covered.
4. The light enters through a scalar potential, \(v_{\rm ext}=F(t)x\), the potential energy of an electron in a uniform field in a finite system.

The action between times \(t_0\) and \(t_1\) is

\[
A=\int_{t_0}^{t_1}\!dt\,\Big\{\sum_n f_n\,{\rm Re}\langle\psi_n|iS\dot\psi_n\rangle-E\Big\}.\tag{4}
\]

The reason for \(S\) in the first term is that the smooth orbitals stand for full orbitals \(\mathcal T\psi_n\), with a linear map obeying \(\mathcal T^\dagger\mathcal T=S\). If \(\mathcal T\) is constant in time, \(\langle\mathcal T\psi|i\partial_t\mathcal T\psi\rangle=\langle\psi|iS\dot\psi\rangle\). Taking the real part changes nothing essential for constant \(S\): the imaginary part is \({\rm Re}\langle\psi|S\dot\psi\rangle=\tfrac12\frac{d}{dt}\langle\psi|S|\psi\rangle\), which integrates to end-point values.

## The Hamiltonian

**Lemma 1.** For any changes \(\delta\psi_n\), to first order,

\[
\delta E=\sum_n f_n\,2\,{\rm Re}\langle\delta\psi_n|H\psi_n\rangle,\qquad
H=T+V+\sum_{ij}D_{ij}|\beta_i\rangle\langle\beta_j|,\tag{5}
\]

\[
V=v_{\rm ion}+v_{\rm ext}+\frac{\delta E_{\rm Hxc}}{\delta n},\qquad
D_{ij}=D^0_{ij}+\int V Q_{ij}\,d\mathbf r ,
\]

and \(H\) is Hermitian.

*Proof.* The first term of (3) is a Hermitian form, so its change is twice the real part of the form with \(\delta\psi_n\) on the left. The other two terms change by \(\int V\,\delta n\,d\mathbf r\). In \(\delta n\), the augmentation part with the variation on the right is the complex conjugate of the part with it on the left:

\[
\Big(\sum_{ij}Q_{ij}\langle\delta\psi|\beta_i\rangle\langle\beta_j|\psi\rangle\Big)^*=\sum_{ij}Q_{ji}\langle\psi|\beta_j\rangle\langle\beta_i|\delta\psi\rangle ,
\]

which is the required term after the labels are exchanged. Hence

\[
\int V\delta n\,d\mathbf r=\sum_n f_n\,2\,{\rm Re}\langle\delta\psi_n|\Big(V+\sum_{ij}\Big[\int VQ_{ij}\,d\mathbf r\Big]|\beta_i\rangle\langle\beta_j|\Big)\psi_n\rangle .
\]

Adding the first term gives (5). Since \(V\) is real and \(Q_{ij}=Q_{ji}^*\), the matrix \(D\) is Hermitian, and so is \(H\). ∎

The coefficients \(D_{ij}\) therefore follow both the density and the light field during the motion.

## The theorem

**Theorem.** Under the assumptions above:

(a) \(A\) is stationary for all variations that vanish at \(t_0\) and \(t_1\) if and only if
\[
iS\dot\psi_n=H(t)\psi_n\quad\text{for every }n.\tag{6}
\]

(b) Equation (6) keeps every overlap \(\langle\psi_m|S|\psi_n\rangle\) constant.

(c) If \(H\) is constant in time, the propagator is \(U(t)=e^{-iS^{-1}Ht}\), and \(U^\dagger SU=S\).

(d) If \(H\) depends on time, the propagator is the time-ordered product of short exponentials in the limit of vanishing step, and it also obeys \(U^\dagger SU=S\).

**Proof of (a).** The change of the first term in (4) is, for each orbital,

\[
{\rm Re}\big[\langle\delta\psi|iS\dot\psi\rangle+\langle\psi|iS\,\delta\dot\psi\rangle\big].
\]

Because \(S\) is constant, the second part can be written as

\[
\langle\psi|iS\delta\dot\psi\rangle=\frac{d}{dt}\langle\psi|iS\delta\psi\rangle-\langle\dot\psi|iS\delta\psi\rangle .
\]

The total derivative integrates to zero, since \(\delta\psi\) vanishes at both ends. For the remainder, \(\langle\dot\psi|iS\delta\psi\rangle^*=-i\langle\delta\psi|S\dot\psi\rangle\), so \(-\langle\dot\psi|iS\delta\psi\rangle\) is the complex conjugate of \(\langle\delta\psi|iS\dot\psi\rangle\) and has the same real part. With Lemma 1,

\[
\delta A=\sum_n f_n\int_{t_0}^{t_1}\!dt\;2\,{\rm Re}\langle\delta\psi_n|R_n\rangle,\qquad R_n=iS\dot\psi_n-H\psi_n .\tag{7}
\]

If all \(R_n=0\), then \(\delta A=0\). Conversely, let \(\delta A=0\) for all allowed variations, and choose \(\delta\psi_n=b(t)R_n\) with a smooth \(b\) that is positive inside the interval and zero at its ends. Then \(\sum_n f_n\int b\,\langle R_n|R_n\rangle dt=0\). No term of this sum is negative, so for continuous \(R_n\) each \(R_n\) vanishes. ∎

**Proof of (b).** From (6), \(S\dot\psi_n=-iH\psi_n\). Taking this on the left of a scalar product turns \(-i\) into \(+i\):

\[
\frac{d}{dt}\langle\psi_m|S|\psi_n\rangle=\langle S\dot\psi_m|\psi_n\rangle+\langle\psi_m|S\dot\psi_n\rangle
= i\langle H\psi_m|\psi_n\rangle-i\langle\psi_m|H\psi_n\rangle=0 .
\]

The last step uses that \(H\) is Hermitian and is the same for both orbitals. ∎

The variations in (a) were not restricted to orthonormal orbitals. By (b) the constraint holds by itself once it holds initially, so no Lagrange multipliers are needed. By (2) the electron number is constant as well. The ordinary norm is free to move, but within limits: \(s_{\min}\langle\psi|\psi\rangle\le\langle\psi|S|\psi\rangle=1\le s_{\max}\langle\psi|\psi\rangle\) gives

\[
\frac1{s_{\max}}\le\langle\psi_n|\psi_n\rangle\le\frac1{s_{\min}} .\tag{8}
\]

**Proof of (c).** Put \(G=S^{-1}H\), so that (6) reads \(\dot\psi=-iG\psi\), with solution \(\psi(t)=e^{-iGt}\psi(0)\) for constant \(G\). In general \(G\) is not Hermitian, but

\[
SG=H,\qquad G^\dagger S=HS^{-1}S=H,\qquad\text{so}\qquad SG=G^\dagger S .
\]

Repeated use gives \(SG^k=(G^\dagger)^kS\), and summing the exponential series gives \(Se^{-iGt}=e^{-iG^\dagger t}S\). With \(U^\dagger=e^{iG^\dagger t}\),

\[
U^\dagger SU=e^{iG^\dagger t}e^{-iG^\dagger t}S=S .\qquad ∎
\]

If \(U^\dagger U=1\) held at all times, its derivative at \(t=0\) would give \(G^\dagger=G\), that is \(HS^{-1}=S^{-1}H\). The propagator is thus unitary in the ordinary sense at all times only if \(H\) and \(S\) commute.

With the generalized eigenvectors \(H\varphi_k=\varepsilon_kS\varphi_k\), \(\langle\varphi_k|S|\varphi_l\rangle=\delta_{kl}\), collected as the columns of a matrix \(\Phi\), one has \(\Phi^\dagger S\Phi=1\). Hence \(\Phi^{-1}=\Phi^\dagger S\) and \(\sum_k|\varphi_k\rangle\langle\varphi_k|S=1\). Since \(G\varphi_k=\varepsilon_k\varphi_k\),

\[
U(t)=\sum_k e^{-i\varepsilon_kt}|\varphi_k\rangle\langle\varphi_k|S .
\]

**Proof of (d).** Here \(H(t)\) is a given function of time; in the self-consistent theory it is the Hamiltonian taken along the exact solution, and the argument says nothing about errors that feed back into \(H\) through an approximate density. Over a short step \(\Delta\), let \(G_m\) and \(G'\) be the value and the time derivative of \(G\) at the midpoint, and let \(\tau\) be the time measured from there. Iterating \(\dot\psi=-iG\psi\) gives the true step

\[
1-i\int G\,d\tau-\iint_{\tau_1>\tau_2}G(\tau_1)G(\tau_2)\,d\tau_1d\tau_2+\dots
\]

For smooth \(G\), the single integral is \(G_m\Delta+O(\Delta^3)\), because the linear term cancels about the midpoint. In the double integral, \(\iint\tau_1=\int\tau_1(\tau_1+\Delta/2)\,d\tau_1=\Delta^3/12\) and likewise \(\iint\tau_2=-\Delta^3/12\), so it equals

\[
\tfrac12G_m^2\Delta^2+\tfrac1{12}\Delta^3\,(G'G_m-G_mG')+O(\Delta^4).
\]

The triple integral is \(G_m^3\Delta^3/6\) to this order. The true step therefore differs from \(e^{-iG_m\Delta}\) by \(O(\Delta^3)\). By (c) each exponential preserves the norm \(\langle\psi|S|\psi\rangle^{1/2}\), so errors from earlier steps are not amplified. Over a fixed time there are of order \(1/\Delta\) steps, and the total error is \(O(\Delta^2)\). The product thus converges to the propagator. Each product obeys

\[
(U_2U_1)^\dagger S(U_2U_1)=U_1^\dagger(U_2^\dagger SU_2)U_1=U_1^\dagger SU_1=S,
\]

and so does the limit. ∎

## Remarks on use

**When one exponential suffices.** In the self-consistent theory \(H\) contains the density, so a constant field alone does not in general make \(H\) constant. It is enough if, in addition, the potential from the density does not change or is frozen by decision. Conservation is no proof of accuracy: the exponential of any Hermitian matrix in place of \(H\) preserves the \(S\)-overlaps, including a wrong one.

**Energy.** Lemma 1 with \(\delta\psi_n=\dot\psi_n\,dt\) and equation (6) give

\[
\frac{dE}{dt}=\sum_nf_n\,2\,{\rm Re}\langle\dot\psi_n|iS\dot\psi_n\rangle+\frac{\partial E}{\partial t}=\frac{\partial E}{\partial t},
\]

because \(\langle\dot\psi_n|S|\dot\psi_n\rangle\) is real. The energy is constant once the pulse is over.

**The optical kick.** Absorption spectra can be started by an impulse \(F(t)=\kappa\,\delta(t)\). Replace it by a field \(\kappa/\tau\) of duration \(\tau\). By Lemma 1 the potential \(x\) enters \(H\) as

\[
X=x+\sum_{ij}|\beta_i\rangle\Big(\int xQ_{ij}\,d\mathbf r\Big)\langle\beta_j| .
\]

With \(H_0\) the Hamiltonian without the field, held constant, the step is \(\exp[-iS^{-1}(H_0\tau+\kappa X)]\), which tends to \(\exp(-i\kappa S^{-1}X)\) as \(\tau\to0\). In the self-consistent theory \(H_0\) changes during the impulse, because the density does, but it stays bounded, so its effect over the time \(\tau\) is of order \(\tau\) and the limit is the same. This is \(S\)-unitary by the argument of (c), with \(X\) in place of \(H\). The bare phase \(e^{-i\kappa x}\) is unitary in the ordinary sense and in general spoils \(S\)-orthonormality.

## A worked model

Take four electrons in two doubly occupied orbitals on a line, \(|x|\le8\) Å, with a grid spacing of 0.25 Å and the kinetic energy taken in the sinc basis of the grid. The ion has charge 4. Its attraction and the electron repulsion are Coulomb potentials softened by 1 Å, that is, with distance \(r\) replaced by \(\sqrt{r^2+(1\,\text{Å})^2}\). A model local energy \(-\tfrac c3\int n^3dx\), \(c=1\) eV Å\(^2\), is added. The projectors are the normalized functions \(\beta_1\propto e^{-x^2/2w^2}\) and \(\beta_2\propto xe^{-x^2/2w^2}\), \(w=0.5\) Å, with \(D^0={\rm diag}(4,-2)\) eV. With \(g\) a normalized Gaussian of width \(\sigma=0.4\) Å,

\[
Q_{11}=0.4\,g,\qquad Q_{22}=-0.2\,g,\qquad Q_{12}=Q_{21}=(0.1\,\text{Å})\,xg/\sigma^2 .
\]

Since \(\int Q_{12}dx=0\) and the projectors are orthonormal, \(S\) has the eigenvalues 1.4, 0.8 and, for all other directions, 1.

The self-consistent ground state has occupied levels at \(-8.80\) and \(1.35\) eV. The second is positive on a scale where the ion's potential vanishes far away, so the model should not be read as an isolated atom. The ion holds most of the charge, 3.4 of the four electrons within 2 Å, but about 0.15 electron lies beyond 4 Å, so the levels cannot be assumed independent of the walls. The theorem is unaffected, but the energies below belong to this box and grid spacing.

The ground-state orbitals are even and odd, so each meets one projector. Their ordinary norms are 0.737 and 1.075, and \(\langle\psi|S|\psi\rangle=1\) gives the projector weights

\[
|\langle\beta_1|\psi_1\rangle|^2=\frac{1-0.737}{0.4}=0.66,\qquad
|\langle\beta_2|\psi_2\rangle|^2=\frac{1.075-1}{0.2}=0.38 .
\]

The smooth charge is \(2(0.737+1.075)=3.62\) electrons, and augmentation supplies the other 0.38.

A pulse \(F(t)=F_0\sin^2(\pi t/t_p)\sin\omega t\), with \(F_0=1\) eV/Å, \(\hbar\omega=10\) eV and \(t_p=1\) fs, is followed by 0.5 fs without field. The time integral of this \(F\) is small (\(-0.013\) eV fs/Å, about 4% of the integral of \(|F|\)) but not zero, unlike that of a freely propagating light pulse, so it serves here as a simple test field. Equation (6) with the self-consistent \(H\) was integrated by an adaptive Runge–Kutta method, which does not impose conservation.

- The ordinary norms range over 0.737–0.761 and 1.053–1.075, inside the limits \(1/1.4=0.71\) and \(1/0.8=1.25\) of (8). The ordinary overlap of the two orbitals, initially zero by parity, reaches 0.083 in modulus.
- The \(S\)-overlaps stay at \(\delta_{mn}\) to within \(2\times10^{-11}\).
- The energy after the pulse is 0.49 eV above the ground state and then constant to about \(10^{-11}\) eV.

The role of \(S\) in the action can be seen between 0.40 and 0.60 fs. Vary the orbitals by \(\lambda\,b(t)M(x)\psi_n\), where \(M=(1+0.5i)e^{-(x-0.3\,\text{Å})^2/(2\,\text{Å}^2)}\), \(b=(1-u^2)^2\), and \(u\) runs from \(-1\) to 1 over the window. Gauss–Legendre quadrature of (4) and a central difference in \(\lambda\) give \(dA/d\lambda=-1\times10^{-7}\,\hbar\) on the true path. On a path that starts from the true orbitals at 0.40 fs and then obeys \(i\dot\psi=H\psi\), the result is \(-1.87\,\hbar\).

For the same \(M\) at 0.40 fs, the derivative of the energy along \(M\psi_n\) is \(-27.72\) eV, both by finite difference and from (5). Leaving the Hartree and local-energy potentials out of \(D_{ij}\) alone would give \(-55.54\) eV.

Now freeze these potentials at their ground-state values. Without field, the exponential for 0.5 fs satisfies \(U^\dagger SU=S\) to \(4\times10^{-14}\), while \(U^\dagger U-1\) has the norm 0.23 (largest singular value in both cases). With the pulse on, the midpoint product misses the Runge–Kutta state at 1 fs by \(1.29\times10^{-4}\) for 150 steps and \(3.22\times10^{-5}\) for 300, a ratio of 4.0, as second order requires. These are root-sum-square errors over both orbitals, whose own size in the same measure is initially \(\sqrt{0.737+1.075}=1.35\). One exponential of the time-averaged \(H\) is in error by 0.29, although it preserves the \(S\)-overlaps to \(10^{-13}\).

A kick of \(\kappa=0.5\) Å\(^{-1}\) applied to the ground state as \(\exp(-i\kappa S^{-1}X)\) keeps the \(S\)-overlaps to rounding error. The bare phase changes them by up to 0.056.

## Where fixed ions matter

If \(S\) depends on time, the integration by parts in (a) leaves a further term \(-\langle\psi|i\dot S\delta\psi\rangle\), whose complex conjugate is \(\langle\delta\psi|i\dot S\psi\rangle\). The stationary condition of (4) becomes

\[
iS\dot\psi_n+\tfrac i2\dot S\psi_n=H\psi_n .\tag{9}
\]

With (6) kept unchanged, the steps of (b) give \(\frac{d}{dt}\langle\psi|S|\psi\rangle=\langle\psi|\dot S|\psi\rangle\). With (9), \(S\dot\psi=-iH\psi-\tfrac12\dot S\psi\) contributes \(-\tfrac12\langle\dot S\rangle\) from each side, and the norm is constant.

To isolate this effect in the model, let the projectors in \(S\) move at 1 Å/fs for 0.3 fs while \(H\) is held at its ground-state form. Starting from the lowest orbital, (6) changes \(\langle\psi|S|\psi\rangle\) by \(-0.0487\), equal to the time integral of \(\langle\dot S\rangle\) to the digits given. With (9) it equals 1 at the end of the 0.3 fs to within \(10^{-10}\).

Norm conservation does not settle the full equation for moving ions. For a moving map \(\mathcal T\),

\[
\mathcal T^\dagger i\partial_t(\mathcal T\psi)=iS\dot\psi+\tfrac i2\dot S\psi+\tfrac i2\big(\mathcal T^\dagger\dot{\mathcal T}-\dot{\mathcal T}^\dagger\mathcal T\big)\psi .
\]

The last operator is Hermitian, so it leaves the \(S\)-overlaps constant whatever its size, yet it changes the motion. It vanishes for fixed ions, where (6) is complete within the assumptions made.
